# A Green-Function Transport Solver with Analytic Lead Self-Energies

## Definitions and conventions

An electron moves along $x$ in one spin-degenerate subband with constant effective mass $m$, without inelastic scattering. Atomic units are used in the algebra, so $\hbar=e=m_e=1$. Device numbers are in eV and nm.

On the grid $x_j=ja$, replace the second derivative by a central difference and define $t=1/(2ma^2)$. The Schrödinger equation becomes

$$(E-2t-U_j)\psi_j+t\psi_{j-1}+t\psi_{j+1}=0. \tag{1}$$

The Hamiltonian therefore has on-site energies $2t+U_j$ and hopping $-t$. Sites $1,\dots,N$ form the device. The leads are semi-infinite, with constant potentials $U_L$ for $j\le0$ and $U_R$ for $j\ge N+1$.

Inserting $\psi_j=e^{i\theta j}$, with $\theta=ka$, in a lead of potential $U_\ell$ gives the dispersion and velocity

$$E-U_\ell=2t(1-\cos\theta),\qquad v=\frac{dE}{dk}=2ta\sin\theta. \tag{2}$$

Propagating waves exist for $0<E-U_\ell<4t$. The upper limit belongs to the grid and has no counterpart in the continuum, so a physical calculation needs $|E-U_j|\ll t$.

## What a finite matrix does wrong

Keeping only the $N$ device sites sets $\psi_0=\psi_{N+1}=0$. These are hard walls. The matrix is real and symmetric, its levels are discrete, and its standing waves carry no current.

A simple repair is to add a constant absorbing term $\Sigma=-it$ to each end site. To judge it, let $\Sigma$ be any term added to the energy of site $N$. The end equation is then

$$(E-2t-U_N-\Sigma)\psi_N+t\psi_{N-1}=0.$$

Comparison with (1) shows that this imposes $t\psi_{N+1}=-\Sigma\psi_N$, or $\psi_{N+1}=s\psi_N$ with $s=-\Sigma/t$. In a uniform wire, send in a wave and allow a reflected one, $\psi_j=e^{i\theta(j-N)}+\rho e^{-i\theta(j-N)}$. The end condition reads

$$e^{i\theta}+\rho e^{-i\theta}=s(1+\rho)
\quad\Longrightarrow\quad
\rho=-\frac{e^{i\theta}-s}{e^{-i\theta}-s}. \tag{3}$$

For $\Sigma=-it$ we have $s=i$. Since $|e^{\pm i\theta}-i|^2=\cos^2\theta+(1\mp\sin\theta)^2=2(1\mp\sin\theta)$,

$$|\rho|^2=\frac{1-\sin\theta}{1+\sin\theta}.$$

This termination absorbs fully at the band centre, $\theta=\pi/2$, but reflects almost everything near the band bottom, where the effective-mass model applies. For the wire treated below, $\sin\theta=0.0785$ at the Fermi level, and each end reflects 85% of the incident current. Repeated reflections then produce spurious interference. For 40 uniform sites the computed transmission falls as low as 0.0049 between 0.05 and 0.30 eV, although nothing in the wire scatters.

## The termination that does not reflect

Equation (3) also gives the cure: $\rho=0$ requires $s=e^{i\theta}$. The same result, valid outside the band too, follows from eliminating the lead.

Give the energy a small positive imaginary part, $E+i0^+$, which selects the retarded response, and place the source inside the device. In the right lead, (1) has solutions $\lambda^n$ with

$$\lambda+\lambda^{-1}=\frac{2t+U_R-E}{t}. \tag{4}$$

The two roots have product one. The response must decay far away, so the root with $|\lambda|<1$ is taken. Hence $\psi_{N+1}=\lambda\psi_N$, and

$$\Sigma_R=-t\lambda. \tag{5}$$

Inside the band $\lambda=e^{i\theta}$. An energy shift $i\epsilon$ changes $k$ by $i\epsilon/v$, so $|\lambda|=e^{-\epsilon a/v}<1$ requires $v>0$. The outgoing wave, $0<\theta<\pi$, is thereby selected. Outside the band $\lambda$ is real: the lead shifts the end-site energy but carries no current away. The left lead follows by reflection, with $U_L$ in place of $U_R$.

The level width is

$$\Gamma=-2\,\mathrm{Im}\,\Sigma=2t\sin\theta=\frac{v}{a}. \tag{6}$$

It is the rate at which an electron leaves a cell of length $a$ at speed $v$. Away from the band centre, the constant termination $-it$ has neither this width nor the real part $-t\cos\theta$ of the exact self-energy. By (3), both must be right for the reflection to vanish.

## From the Green function to transmission

Define $G=(E-H-\Sigma_L-\Sigma_R)^{-1}$, where $H$ is the device matrix. To connect $G$ with scattering, take a unit wave incident from the left. The lead form

$$\psi_j=e^{i\theta_L(j-1)}+re^{-i\theta_L(j-1)}$$

holds for $j\le1$, because the equation at lead site 0 also fixes $\psi_1$. Thus $\psi_1=1+r$, and eliminating $r$ gives

$$\psi_0=e^{-i\theta_L}+(\psi_1-1)e^{i\theta_L}=e^{i\theta_L}\psi_1-2i\sin\theta_L.$$

Put this into (1) at site 1 (for $N\ge2$):

$$(E-2t-U_1+te^{i\theta_L})\psi_1+t\psi_2=2it\sin\theta_L=i\Gamma_L.$$

The incident wave has become a source $i\Gamma_L$ on site 1. Therefore

$$\psi_j=i\Gamma_LG_{j1},\qquad r=i\Gamma_LG_{11}-1. \tag{7}$$

For the current, multiply (1) by $\psi_j^*$ and take the imaginary part. With real $E$ and $U_j$ this gives $\mathrm{Im}(\psi_{j-1}^*\psi_j)=\mathrm{Im}(\psi_j^*\psi_{j+1})$, so the bond current $J=2t\,\mathrm{Im}(\psi_j^*\psi_{j+1})$ is the same on every bond. In the left lead the cross terms are real, and $J=\Gamma_L(1-|r|^2)$. In the right lead $J=\Gamma_R|\psi_N|^2$. Dividing by the incident current $\Gamma_L$ yields

$$T=\Gamma_L\Gamma_R|G_{N1}|^2,\qquad |r|^2+T=1. \tag{8}$$

As a test, take $N=12$, $t=1$, $E=0.7$, $U_L=0.1$, $U_R=-0.2$ and random site potentials between $-0.3$ and $0.6$. The results are $T=0.662028$ and $|r|^2=0.337972$, which add to one.

## Solving for one column

Full inversion computes $N^2$ elements when (8) needs one. Let $d_j$ be the diagonal elements of $E-H-\Sigma_L-\Sigma_R$; the neighbouring off-diagonal elements are $+t$. For the first column of $G$, the source sits on site 1, so elimination can start at the far end:

$$\delta_N=d_N,\qquad \delta_j=d_j-\frac{t^2}{\delta_{j+1}}. \tag{9}$$

Indeed, the last row gives $\psi_N=-(t/\delta_N)\psi_{N-1}$. If $\psi_{j+1}=-(t/\delta_{j+1})\psi_j$, row $j$ becomes $t\psi_{j-1}+\delta_j\psi_j=0$, which has the same form one site earlier. At site 1 the source remains, and

$$G_{11}=\frac1{\delta_1},\qquad G_{j+1,1}=-\frac{t}{\delta_{j+1}}G_{j1}. \tag{10}$$

The cost is proportional to $N$. With an open right lead, $\mathrm{Im}\,\delta_N>0$ for $N\ge2$. The term $-t^2/\delta_{j+1}$ has imaginary part $t^2\,\mathrm{Im}\,\delta_{j+1}/|\delta_{j+1}|^2>0$, so no divisor vanishes. If the right lead is closed, this protection is lost, but $T=0$ is already known from $\Gamma_R=0$.

## A uniform wire transmits fully

Set $U_j=U_L=U_R=0$. By (2), $E-2t=-2t\cos\theta$, so

$$\delta_N=-2t\cos\theta+te^{i\theta}=-te^{-i\theta}.$$

The next step gives $-2t\cos\theta+te^{i\theta}$ again, so this value repeats until site 1. There the left self-energy adds another $te^{i\theta}$:

$$\delta_1=-te^{-i\theta}+te^{i\theta}=2it\sin\theta=i\Gamma.$$

From (10), $G_{N1}=e^{i\theta(N-1)}/(i\Gamma)$. Hence $T=1$ and $r=0$ for every energy strictly inside the band and every wire length. For $N=2,7,40,200$ and 201 energies from $0.004t$ to $3.996t$, the largest computed deviation from $T=1$ is $5.4\times10^{-14}$.

## The rectangular barrier on the lattice

Let all $N\ge2$ device sites have potential $V$ and both leads potential zero. Define $\phi=qa$ by $E-V=2t(1-\cos\phi)$. The diagonal elements are $-2t\cos\phi$, with $te^{i\theta}$ added at each end.

Repeated use of (10) gives $G_{N1}=(-t)^{N-1}/(\delta_1\cdots\delta_N)$, and the product of the $\delta_j$ is the determinant of the matrix. Take a factor $-t$ from each row. The remaining matrix has diagonal $2\cos\phi$, off-diagonals $-1$, and $-e^{i\theta}$ added at both corners. Calling its determinant $D$,

$$G_{N1}=-\frac1{tD}.$$

Without the corner terms, the determinant $S_n$ of size $n$ obeys $S_n=2\cos\phi\,S_{n-1}-S_{n-2}$, with $S_0=1$ and $S_{-1}=0$. Its solution is $S_n=\sin[(n+1)\phi]/\sin\phi$. A determinant is linear in each corner element, so

$$D=S_N-2e^{i\theta}S_{N-1}+e^{2i\theta}S_{N-2}.$$

Multiply by $e^{-i\theta}$ and expand $\sin[(N\pm1)\phi]=\sin N\phi\cos\phi\pm\cos N\phi\sin\phi$:

$$e^{-i\theta}D=2\left[(\cos\theta\cos\phi-1)\frac{\sin N\phi}{\sin\phi}-i\sin\theta\cos N\phi\right].$$

Both $\cos N\phi$ and $\sin N\phi/\sin\phi$ are real polynomials in $\cos\phi$, which is real for every real $E-V$. The coefficients are therefore real even when $\phi$ is not. Equation (8) gives $T=4\sin^2\theta/|D|^2$, hence

$$\frac1T=\cos^2N\phi+\frac{(1-\cos\theta\cos\phi)^2}{\sin^2\theta\sin^2\phi}\sin^2N\phi.$$

Write $\cos^2N\phi=1-\sin^2N\phi$. The combined numerator multiplying $\sin^2N\phi$ is

$$(1-\cos\theta\cos\phi)^2-(1-\cos^2\theta)(1-\cos^2\phi)=(\cos\theta-\cos\phi)^2.$$

Subtracting the two dispersion relations gives $V=2t(\cos\phi-\cos\theta)$. The result is

$$\boxed{\frac1T=1+\left(\frac{V}{2t}\right)^2\frac{\sin^2N\phi}{\sin^2\theta\,\sin^2\phi}} \tag{11}$$

For $0<E<V$, set $\phi=i\kappa a$; both sines of $\phi$ become hyperbolic sines. At $E=V$ the ratio $\sin^2N\phi/\sin^2\phi$ tends to $N^2$. If $N\phi=j\pi$ with $\sin\phi\ne0$, the barrier transmits fully.

A case that can be done by hand has $t=1$, $N=2$, $E=2$, $V=1$. Then $\theta=\pi/2$, $\phi=\pi/3$, and (11) gives $1/T=1+1/4$. The recursion gives $\delta_2=-1+i$ and $\delta_1=(-1+3i)/2$, so $|\delta_1\delta_2|^2=5$. With $\Gamma=2$, $T=4/5$ again.

For 240 random barriers and wells with $N=2,3,7,40$, $|V|\le3t$ and $0.05t\le E\le3.95t$, solver and formula differ by at most $7.6\times10^{-14}$, relative to the formula.

## How fine must the grid be?

The solver can reproduce (11) to rounding error and still differ from the continuum. Let $L=Na$ and $\kappa_0^2=2m(V-E)$. As $a\to0$, $\sin\theta\to ka$, $\sinh\kappa a\to\kappa_0a$ and $V/(2t)=mVa^2$, so

$$\frac1{T_0}=1+\frac{V^2\sinh^2\kappa_0L}{4E(V-E)}.$$

To find the leading error for a thick barrier, use the exact relations

$$\sin^2\theta=\frac Et\left(1-\frac E{4t}\right),\qquad
\sinh^2\kappa a=\frac{V-E}t\left(1+\frac{V-E}{4t}\right).$$

Also, $\kappa a=2\,\mathrm{arcsinh}(\kappa_0a/2)\approx\kappa_0a(1-\kappa_0^2a^2/24)$. Since $T\propto\sin^2\theta\,\sinh^2\kappa a\,(2t/V)^2e^{-2N\kappa a}$,

$$\frac{T-T_0}{T_0}\approx\frac{V-2E}{4t}+\frac{\kappa_0L\,(\kappa_0a)^2}{12}. \tag{12}$$

Both terms scale as $a^2$. The second grows with barrier thickness: a small error in the decay constant accumulates in the exponent.

## A short-gate InGaAs wire

Take a bulk mass of $0.042\,m_e$, a gap $E_g=0.75$ eV and a square wire 10 nm wide. Confinement raises the mass. In a two-band model, $\varepsilon(1+\varepsilon/E_g)$ equals the parabolic kinetic energy, confinement included. Differentiating at the subband edge $\varepsilon_1=0.1493$ eV gives

$$m=0.042\left(1+\frac{2\times0.1493}{0.75}\right)m_e=0.0587\,m_e.$$

The gate barrier is 0.30 eV high and 8 nm long. The Fermi level lies 0.10 eV above the source subband. With $a=0.2$ nm, $N=40$ and $t=16.22$ eV. At the Fermi level, (11) gives

$$\frac1T=1+\left(\frac{0.009248\times42.359}{0.078459\times0.111215}\right)^2\approx2016,$$

so $T=4.96\times10^{-4}$. The continuum value is $4.93\times10^{-4}$. Equation (12) predicts an error of $0.15\%+0.46\%=0.61\%$, as found. At $a=0.4$ nm it is 2.45%, four times larger.

For the small-bias conductance, each spin contributes a current $T\,dE/2\pi$ per energy interval, because velocity cancels the one-dimensional density of states. Expanding the difference of the lead Fermi functions gives

$$\mathcal G=\frac1\pi\int T(E)\left(-\frac{\partial f}{\partial E}\right)dE,$$

where $1/\pi$ is the conductance quantum, $77.48\ \mu$S. At 300 K the thermal mean of $T$ is $1.25\times10^{-3}$, so $\mathcal G=0.097\ \mu$S. The zero-temperature limit is $0.038\ \mu$S. At 300 K, 89% of the conductance comes from energies below the barrier top. In this model, then, the barrier leaks mainly by tunnelling.

The mass and gap are rough typical values for InGaAs near the composition matched to InP. Real devices break several assumptions. With all other inputs held fixed:

- Two-band nonparabolicity multiplies the 300 K conductance by 1.63. The parabolic model makes the evanescent wave decay too quickly: at the Fermi level its decay constant is 0.555 nm$^{-1}$, while the two-band relation gives 0.500 nm$^{-1}$.
- Barrier edges with a 1 nm decay length change $T$ at the Fermi level by only 5%, but multiply the 300 K conductance by 2.6. The softened barrier is lower, peaking at 0.289 eV, and narrower near its top, which favours the hotter electrons.
- A 0.3 V drain bias, dropped linearly across the barrier, multiplies $T$ at the Fermi level by 42 in the parabolic model, and by 29 in the two-band model. The small-bias conductance cannot be extrapolated to such a voltage.
- The next subband pair adds 0.3%. A rough mobility of 2000 cm²/Vs implies $v\tau$ near 50 nm at the Fermi speed. In one dimension the backscattering length is $\ell=2v\tau\approx100$ nm, as found by equating the Drude conductance with $(2e^2/h)\,\ell/L$ for a long wire. An open wire of length $L=8$ nm would then backscatter a fraction $L/(L+\ell)\approx0.07$. This estimate does not describe scattering during tunnelling.

The edge length is where the gate stack enters. For a charge-free square wire of width $w=10$ nm with an ideal gate on all four faces, Laplace's equation gives the slowest potential mode $\sin(\pi y/w)\sin(\pi z/w)e^{-\sqrt2\,\pi x/w}$. It decays over $10/(\sqrt2\,\pi)=2.3$ nm, and a dielectric of finite thickness lengthens this. The 1 nm choice is therefore optimistic. With a decay length of 2.25 nm in the same edge profile, the barrier peaks at only 0.213 eV and the 300 K conductance rises by a factor of about 22, not 2.6. That profile is not the Laplace solution, and the decay length alone does not fix the factor. The full sum of Laplace modes, averaged over the subband, depends on the contacts. With the faces at zero outside the gate it gives a peak of 0.242 eV and a factor of about 10. With equipotential source and drain at the gate ends it gives 0.187 eV and a factor of about 96. Gate leakage, surface roughness and self-consistent charge are absent. The conductance is thus a result for the idealized barrier, not a prediction for a device, even though the lattice problem is solved to rounding error. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
uniform wire, largest |T-1|: 5.4e-14
barriers and wells, largest relative error: 7.6e-14
irregular wire, unequal leads: T = 0.662028, R = 0.337972
hand case t=1 N=2 E=2 V=1: T = 0.800000
bulk mass: 0.042 m_e; gap: 0.75 eV; wire width: 10.0 nm
first subband energy above bulk edge: 0.1493 eV
transport mass at subband edge: 0.05872 m_e
barrier height: 0.3 eV; length: 8.0 nm; sites: 40
Fermi level: 0.1 eV; temperature: 300.0 K; kT: 0.02585 eV
grid spacing a: 0.200 nm; hopping t: 16.2196 eV
ka: 0.078540; kappa a: 0.110987; N kappa a: 4.43948
V/(2t): 9.248061e-03
sin(ka): 0.078459; sinh(kappa a): 0.111215
sinh(N kappa a): 42.3594
T at Fermi level, solver: 4.959057e-04
T at Fermi level, lattice formula: 4.959057e-04
T at Fermi level, continuum: 4.928940e-04
a = 0.8 nm: T = 5.41798e-04, error +9.922 %
a = 0.4 nm: T = 5.04978e-04, error +2.452 %
a = 0.2 nm: T = 4.95906e-04, error +0.611 %
a = 0.1 nm: T = 4.93646e-04, error +0.153 %
first resonance above barrier: 0.40000 eV, T = 1.00000000
uniform wire, constant self-energy -it, lowest T (0.05-0.30 eV): 0.00485
conductance quantum 2e^2/h: 77.4809 uS
thermal mean of T: 1.2490e-03
conductance at 300 K: 0.09677 uS
conductance in zero-temperature limit: 0.03842 uS
share carried below barrier top: 89.2 %
two-band T at Fermi level: 1.0116e-03, ratio 2.052
two-band 300 K conductance ratio: 1.630
soft edges, decay length 1.0 nm: T = 5.2023e-04, ratio 1.049
soft barrier peak: 0.2892 eV
soft-edge 300 K conductance ratio: 2.561
drain bias 0.3 V: T = 2.0734e-02, ratio 41.81
next subband pair: 0.1659 eV higher, mass 0.07730 m_e
next pair's share relative to first: 0.311 %
mobility (rough): 2000 cm2/Vs; mean free path: 51.7 nm
backscattering estimate L/(L+path): 13.4 %
barrier valence edge relative to source subband: -0.5993 eV
```
